\textbf{Student.} Two solids are welded together. If their impedances are similar, sound should cross easily, and so should heat. Why would a cone of angles matter?

\textbf{Lecturer.} Let us derive it. Both solids are isotropic, linear, lossless and nondispersive. Solid 1 fills $z<0$, solid 2 fills $z>0$, and the interface is flat, bonded and massless. Solid $i$ has density $\rho_i$ and shear modulus $\mu_i$. The wave arrives from solid 1. Its displacement $u$ points along $y$ and depends on $x$, $z$ and time $t$: this is an SH wave, with $xz$ as the plane of incidence. Newton's law and Hooke's law give
\begin{equation}
\rho_i\,\frac{\partial^2u}{\partial t^2}=\mu_i\left(\frac{\partial^2u}{\partial x^2}+\frac{\partial^2u}{\partial z^2}\right),\qquad
\sigma_{yz}=\mu_i\frac{\partial u}{\partial z}.
\label{wave}
\end{equation}
A plane wave with wavevector $(k_x,0,q_i)$ and angular frequency $\omega$ therefore obeys $k_x^2+q_i^2=\omega^2/c_i^2$, where $c_i=\sqrt{\mu_i/\rho_i}$. Define the impedance $Z_i=\rho_ic_i=\mu_i/c_i$.

\textbf{Student.} What exactly must match at the interface? And why can I ignore compressional waves?

\textbf{Lecturer.} Bonding makes $u$ continuous. For the stress, apply Newton's law to a thin box around the interface. As its thickness goes to zero, its mass vanishes, so the tractions on its two faces must balance, and $\sigma_{yz}$ is continuous. The other traction components, $\sigma_{xz}$ and $\sigma_{zz}$, are zero because the displacement has just a $y$ component and does not vary along $y$. One reflected and one transmitted SH wave can thus satisfy every condition, with no compressional wave.

\textbf{Student.} You have assumed that all three waves fit together along the interface.

\textbf{Lecturer.} They must. Continuity has to hold at every $x$ and $t$ on $z=0$, and exponentials with different $k_x$ or $\omega$ are linearly independent. The waves therefore share both. With angles $\theta_i$ measured from the normal, $k_x=(\omega/c_i)\sin\theta_i$, hence
\begin{equation}
\frac{\sin\theta_1}{c_1}=\frac{\sin\theta_2}{c_2}.
\label{snell}
\end{equation}
Take first the case where $\theta_2$ is real. For unit incident amplitude, call the reflected amplitude $r$ and the transmitted one $\tau$. Leaving out the common factor $e^{i(k_xx-\omega t)}$, the fields are
\begin{equation}
u_1=e^{iq_1z}+r\,e^{-iq_1z},\qquad u_2=\tau\,e^{iq_2z},\qquad q_i=\frac{\omega}{c_i}\cos\theta_i .
\end{equation}
Since $\mu_iq_i=\omega Z_i\cos\theta_i$, continuity of displacement and stress at $z=0$ reads
\begin{equation}
1+r=\tau,\qquad a(1-r)=b\,\tau,\qquad a=Z_1\cos\theta_1,\quad b=Z_2\cos\theta_2 .
\label{match}
\end{equation}
Insert the first relation into the second: $a-ar=b+br$. Therefore
\begin{equation}
r=\frac{a-b}{a+b},\qquad \tau=\frac{2a}{a+b}.
\label{amps}
\end{equation}

\textbf{Student.} If $a>b$, then $\tau>1$. You have created energy!

\textbf{Lecturer.} Amplitude is not energy flux. The energy density is the sum of kinetic and elastic parts,
\begin{equation}
e=\frac{\rho}{2}\left(\frac{\partial u}{\partial t}\right)^2+\frac{\mu}{2}\left[\left(\frac{\partial u}{\partial x}\right)^2+\left(\frac{\partial u}{\partial z}\right)^2\right].
\end{equation}
Differentiate it in time and replace $\rho\,\partial^2u/\partial t^2$ by means of (\ref{wave}). The terms combine into
\begin{equation}
\frac{\partial e}{\partial t}=\frac{\partial}{\partial x}\left(\mu\frac{\partial u}{\partial t}\frac{\partial u}{\partial x}\right)+\frac{\partial}{\partial z}\left(\mu\frac{\partial u}{\partial t}\frac{\partial u}{\partial z}\right).
\end{equation}
This is a conservation law whose flux along $z$ is
\begin{equation}
S_z=-\mu\,\frac{\partial u}{\partial t}\frac{\partial u}{\partial z}.
\label{flux}
\end{equation}
For the real wave $u=A\cos(k_xx+qz-\omega t)$, this gives $S_z=\mu\omega qA^2\sin^2(k_xx+qz-\omega t)$. Its average over a period is
\begin{equation}
\langle S_z\rangle=\frac12\mu\omega qA^2=\frac12\omega^2A^2Z\cos\theta .
\end{equation}
The transmission coefficient $\alpha$ is the transmitted normal flux divided by the incident normal flux:
\begin{equation}
\alpha=\frac{b}{a}\,\tau^2=\frac{4ab}{(a+b)^2}
=\frac{4Z_1Z_2\cos\theta_1\cos\theta_2}{(Z_1\cos\theta_1+Z_2\cos\theta_2)^2}.
\label{alpha}
\end{equation}
The reflected share is $r^2$, and $(a-b)^2+4ab=(a+b)^2$ gives $r^2+\alpha=1$. Nothing is created, and $\alpha\le1$.

\textbf{Student.} And for a wave coming straight in?

\textbf{Lecturer.} Both cosines equal 1, so
\begin{equation}
\alpha_0=\frac{4Z_1Z_2}{(Z_1+Z_2)^2}.
\label{normal}
\end{equation}
A longitudinal wave at normal incidence obeys the same one-dimensional equations, with the longitudinal modulus in place of $\mu$ and $\sigma_{zz}$ in place of $\sigma_{yz}$. Equation (\ref{normal}) then holds with longitudinal impedances.

\textbf{Student.} So equal impedances mean perfect transmission. My first guess stands.

\textbf{Lecturer.} At normal incidence it does. Now let $c_1<c_2$ and write $s=c_1/c_2$. Equation (\ref{snell}) demands $\sin\theta_2=\sin\theta_1/s$, which exceeds 1 once $\theta_1$ passes
\begin{equation}
\theta_c=\arcsin\frac{c_1}{c_2}.
\label{cone}
\end{equation}
Beyond that angle $k_x>\omega/c_2$, so $q_2^2<0$. The bounded solution in solid 2 decays as $e^{-\kappa z}$, with $\kappa=\sqrt{k_x^2-\omega^2/c_2^2}$.

\textbf{Student.} But then solid 2 is moving! Surely some energy gets in.

\textbf{Lecturer.} Compute its mean flux. The real field is $u=Be^{-\kappa z}\cos\phi$, where $\phi=k_xx-\omega t+\phi_0$ and $B$, $\phi_0$ are constants. From (\ref{flux}),
\begin{equation}
S_z=\mu_2\omega\kappa B^2e^{-2\kappa z}\sin\phi\cos\phi,\qquad \langle S_z\rangle=0 .
\end{equation}
Energy enters and returns within each period. The amplitudes agree: the matching conditions (\ref{match}) keep their form with $b=i\mu_2\kappa/\omega$, so the numerator and denominator of $r$ are complex conjugates and $|r|=1$. At $\theta_c$ itself $\cos\theta_2=0$, and (\ref{alpha}) gives zero. Hence $\alpha=0$ for $\theta_1\ge\theta_c$, whatever the impedances are.

\textbf{Student.} Heat does not arrive at one chosen angle, though.

\textbf{Lecturer.} Then let the incident SH phonons be distributed isotropically. The power they bring to unit area from a solid angle $d\Omega$ is proportional to $\cos\theta_1\,d\Omega$, and integration over azimuth leaves $2\pi\sin\theta_1\cos\theta_1\,d\theta_1$. Define
\begin{equation}
\Gamma_1=\int_0^{\pi/2}\alpha\,\cos\theta_1\sin\theta_1\,d\theta_1 .
\label{gamma}
\end{equation}
With $\alpha=1$ at every angle this would be $1/2$, so the transmitted fraction of the incident power is $2\Gamma_1$. The integrand vanishes outside the cone, and $\alpha\le1$ inside it:
\begin{equation}
\Gamma_1\le\int_0^{\theta_c}\cos\theta_1\sin\theta_1\,d\theta_1
=\frac12\sin^2\theta_c=\frac12\left(\frac{c_1}{c_2}\right)^2 .
\label{bound}
\end{equation}

\textbf{Student.} Now I have you. From solid 2, every angle below grazing finds a real angle in solid 1. At equal temperatures, would heat not flow from 2 to 1 by itself?

\textbf{Lecturer.} Let us count. Formula (\ref{alpha}) is unchanged when the two sides are exchanged, so $\alpha$ is the same for both directions along a matched pair of angles. Differentiating $\sin^2\theta_1=s^2\sin^2\theta_2$ gives $\sin\theta_1\cos\theta_1\,d\theta_1=s^2\sin\theta_2\cos\theta_2\,d\theta_2$, and the cone maps onto the full range of $\theta_2$. Therefore
\begin{equation}
\Gamma_1=s^2\,\Gamma_2,\qquad
\Gamma_2=\int_0^{\pi/2}\alpha\,\cos\theta_2\sin\theta_2\,d\theta_2 .
\label{recip}
\end{equation}
One polarisation has $D_i=\omega^2/(2\pi^2c_i^3)$ modes per volume and frequency interval. With Bose occupation $n(\omega,T)$, the power per area and frequency interval sent across from side $i$ is
\begin{equation}
\frac12\,\hbar\omega\,n\,D_ic_i\,\Gamma_i=\frac{\hbar\omega^3n}{4\pi^2}\,\frac{\Gamma_i}{c_i^2}.
\end{equation}
By (\ref{recip}), $\Gamma_1/c_1^2=\Gamma_2/c_2^2$. At equal temperatures the two flows cancel.

\textbf{Student.} Fine. Put in numbers for gold on silicon.

\textbf{Lecturer.} We use an isotropic model pair, with gold as solid 1 and silicon as solid 2. Set each shear modulus equal to the compiled $C_{44}$: 42 GPa for Au (room temperature, listed by Blaschke) and 79.51 GPa for Si (temperature not stated, listed by Oses 2018). The densities are assumed, rounded parameters: 19000 kg/m$^3$ and 2300 kg/m$^3$. The model then has
\begin{equation}
c_1=1.49\ \mathrm{km/s},\qquad c_2=5.88\ \mathrm{km/s},
\end{equation}
\begin{equation}
Z_1=28.2\ \mathrm{MPa\,s/m},\qquad Z_2=13.5\ \mathrm{MPa\,s/m}.
\end{equation}
Equation (\ref{normal}) gives $\alpha_0=0.876$.

\textbf{Student.} There! Most of the energy crosses.

\textbf{Lecturer.} At normal incidence. The critical angle, however, is 14.6 degrees, and the bound (\ref{bound}) is $\Gamma_1\le0.0320$. Integrating (\ref{recip}) numerically gives
\begin{equation}
\Gamma_2=0.354,\qquad \Gamma_1=s^2\Gamma_2=0.0226.
\end{equation}
The cone receives a share $s^2=0.0639$ of the incident SH power, and a fraction $2\Gamma_2=0.708$ of that share passes. The product, $2\Gamma_1=0.0452$, is the fraction of all SH power arriving from the gold side of this model that enters the silicon side.